# Local power law for equilibrium critical thickness against misfit: a numerical check

```python
# Result under test: if h = p*(ln(h/b) + 1) and p = A/f, then on the branch
# h > b the log-log slope is d ln h / d ln f = -(1 + 1/L), L = ln(h/b).
# h: critical thickness, f: misfit strain, b: Burgers length, A: a length
# fixed by elasticity and geometry, p = A/f. Lengths in nm, energies in eV.
# The example uses rough typical values for a Ge-rich Ge-Si film on Ge(001).
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.optimize import brentq

GPA = 1e9 * 1e-27 / charge          # eV/nm^3 in one GPa
JM2 = 1e-18 / charge                # eV/nm^2 in one J/m^2


def upper_root(p, b, core=1.0):
    """Larger solution h of h = p*(ln(h/b) + core)."""
    def excess(h):
        return p * (np.log(h / b) + core) - h
    top = p * (100 + 10 * abs(np.log(p / b)))
    return brentq(excess, p, top, xtol=1e-15, rtol=1e-15)


def log_slope(thickness, f, step=1e-4):
    """Central difference of ln(thickness) against ln(f)."""
    up, down = thickness(f * np.exp(step)), thickness(f * np.exp(-step))
    return np.log(up / down) / (2 * step)


def elastic_length(b, nu, cos_line, cos_plane):
    return b * (1 - nu * cos_line**2) / (8 * np.pi * (1 + nu) * cos_plane)


# Rough inputs and crystal geometry of a 60-degree dislocation
b, nu, shear_gpa, misfit = 0.40, 0.27, 56.0, 0.01
mu = shear_gpa * GPA
burgers_dir = np.array([1, 0, 1]) / np.sqrt(2)
line_dir = np.array([1, 1, 0]) / np.sqrt(2)
film_normal = np.array([0, 0, 1])
cos_line = abs(burgers_dir @ line_dir)
cos_plane = abs(burgers_dir @ np.cross(film_normal, line_dir))
A = elastic_length(b, nu, cos_line, cos_plane)


def thickness(f):
    return upper_root(A / f, b)


p = A / misfit
h = thickness(misfit)
L = np.log(h / b)
slope = -(1 + 1 / L)

# Line-energy prefactor from the stress fields around the dislocation
b_edge, b_screw = b * np.sqrt(1 - cos_line**2), b * cos_line


def ring_energy(angle):
    """Elastic energy density times r^2 at a given polar angle."""
    x, y = np.cos(angle), np.sin(angle)
    D = mu * b_edge / (2 * np.pi * (1 - nu))
    sxx = -D * y * (3 * x**2 + y**2)
    syy = D * y * (x**2 - y**2)
    sxy = D * x * (x**2 - y**2)
    edge = (sxx**2 + syy**2 + 2 * sxy**2 - nu * (sxx + syy)**2) / (4 * mu)
    screw = (mu * b_screw / (2 * np.pi))**2 / (2 * mu)
    return edge + screw


K_field = quad(ring_energy, 0, 2 * np.pi)[0]
K = mu * b**2 * (1 - nu * cos_line**2) / (4 * np.pi * (1 - nu))
assert abs(K_field / K - 1) < 1e-9


# Model energy of a film with an array of identical dislocations, relative to
# the coherent film, with their strain relief treated as uniform
def energy_change(film, relief):
    def strain_energy(ex, ey):
        sx = 2 * mu / (1 - nu) * (ex + nu * ey)
        sy = 2 * mu / (1 - nu) * (ey + nu * ex)
        return film * (sx * ex + sy * ey) / 2
    density = relief / (b * cos_plane)
    line_cost = density * K_field * (np.log(film / b) + 1)
    gain = strain_energy(misfit - relief, misfit)
    return gain - strain_energy(misfit, misfit) + line_cost


reliefs = misfit * np.logspace(-5, 0, 101)
assert np.all(energy_change(0.998 * h, reliefs) > 0)
assert np.min(energy_change(1.002 * h, reliefs)) < 0

# Slope on the physical branch, from weak to strong misfit
table_misfits = [0.0025, 0.005, 0.01, 0.02, 0.04]
table = []
for f in table_misfits:
    hf = thickness(f)
    Lf = np.log(hf / b)
    numeric = log_slope(thickness, f)
    assert hf > b
    assert abs(numeric + 1 + 1 / Lf) < 1e-6
    assert abs(numeric + hf / (hf - A / f)) < 1e-6
    table.append((f, hf, Lf, numeric))
numeric_slope = log_slope(thickness, misfit)


# Lower branch: same algebra, opposite sign of the slope
def lower_thickness(f):
    return brentq(lambda x: A / f * (np.log(x / b) + 1) - x,
                  b / np.e, b, xtol=1e-15, rtol=1e-15)


h_low = lower_thickness(misfit)
low_slope = log_slope(lower_thickness, misfit)
assert h_low < b and low_slope > 0
assert abs(low_slope + 1 + 1 / np.log(h_low / b)) < 1e-6

# Maximum of the balance function, loss of roots, and the fold
grid = np.linspace(0.05 * b, 40 * b, 400001)
balance = p * (np.log(grid / b) + 1) - grid
assert abs(grid[np.argmax(balance)] - p) < 1e-3
assert abs(np.max(balance) - p * np.log(p / b)) < 1e-6
assert np.max(0.99 * b * (np.log(grid / b) + 1) - grid) < 0
near = 1e-6
L_near = np.log(upper_root(b * (1 + near), b) / b)
assert abs(L_near / np.sqrt(2 * near) - 1) < 0.01
fold_misfit = A / b

# Curvature of the log-log curve and finite changes of misfit
du = 0.01
logs = [np.log(thickness(misfit * np.exp(k * du))) for k in (-1, 0, 1)]
curvature = (logs[0] - 2 * logs[1] + logs[2]) / du**2
assert abs(curvature - slope / L**2) < 1e-5
half_ratio = thickness(misfit / 2) / h
u = -np.log(2)
power_ratio = np.exp(slope * u)
curved_ratio = np.exp(slope * u + slope * u**2 / (2 * L**2))
assert abs(curved_ratio - half_ratio) < abs(power_ratio - half_ratio)

# Slow approach to inverse proportionality: slope -1.1 needs L = 10
h_slow = b * np.exp(10)
f_slow = A * 11 / h_slow
assert abs(log_slope(thickness, f_slow) + 1.1) < 1e-6

# Effects left out of the model, each sized for the example
core_rows = []
step_cost = 1.0 * JM2 * b * abs(burgers_dir @ film_normal)
core_step = 1 + step_cost / K
for core in (0.0, 2.0, core_step):
    def changed(f, core=core):
        return upper_root(A / f, b, core)
    hc = changed(misfit)
    sc = log_slope(changed, misfit)
    total = np.log(hc / b) + core
    assert abs(sc + total / (total - 1)) < 1e-6
    core_rows.append((core, hc, sc))

# Cubic biaxial modulus with a Voigt-averaged line energy (rough constants)
c11, c12, c44 = 129.0, 48.0, 67.0
mu_v = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
nu_v = (3 * bulk - 2 * mu_v) / (2 * (3 * bulk + mu_v))
biaxial = c11 + c12 - 2 * c12**2 / c11
K_v = mu_v * b**2 * (1 - nu_v * cos_line**2) / (4 * np.pi * (1 - nu_v))
A_cubic = K_v / (biaxial * b * cos_plane)
h_cubic = upper_root(A_cubic / misfit, b)
s_cubic = log_slope(lambda f: upper_root(A_cubic / f, b), misfit)

# Lattice friction, written as a strain that must be exceeded
friction = 0.002


def h_friction(f):
    return upper_root(A / (f - friction), b)


s_friction = log_slope(h_friction, misfit)
L_fr = np.log(h_friction(misfit) / b)
expected = -(1 + 1 / L_fr) * misfit / (misfit - friction)
assert abs(s_friction - expected) < 1e-6
friction_stress = 2 * shear_gpa * (1 + nu) / (1 - nu) * friction

# Composition drift of b and nu between Ge and Si (rough end values)
full_misfit, nu_change = 0.04, 0.01


def h_drift(f, nu_slope):
    b_f = b * (1 - f)
    nu_f = nu + nu_slope * f / full_misfit
    return upper_root(elastic_length(b_f, nu_f, cos_line, cos_plane) / f, b_f)


s_b = log_slope(lambda f: h_drift(f, 0.0), misfit)
L_b = np.log(h_drift(misfit, 0.0) / (b * (1 - misfit)))
assert abs(s_b + 1 + 1 / L_b + misfit / (1 - misfit)) < 1e-6
s_drift = log_slope(lambda f: h_drift(f, nu_change), misfit)

# Thermal expansion difference of Ge and Si at growth temperature (rough)
expansion_gap, heating = 3.3e-6, 500.0
f_hot = misfit * (1 + expansion_gap * heating / full_misfit)
h_hot = thickness(f_hot)

print(f"Burgers length b = {b:.2f} nm; Poisson ratio = {nu:.2f}")
print(f"shear modulus = {shear_gpa:.0f} GPa; misfit f = {misfit:.3f}")
print(f"cos(alpha) = {cos_line:.3f}; cos(lambda) = {cos_plane:.3f}")
print(f"length A = {A:.5f} nm; p = A/f = {p:.4f} nm")
print(f"critical thickness h = {h:.3f} nm = {10 * h:.2f} angstrom")
print(f"h/b = {h / b:.3f}; L = ln(h/b) = {L:.4f}")
print(f"slope from formula = {slope:.5f}")
print(f"slope from finite difference = {numeric_slope:.5f}")
print(f"line-energy prefactor K = {K:.3f} eV/nm")
print(f"K from stress-field integral = {K_field:.3f} eV/nm")
print(f"line energy at h = {K * (L + 1):.2f} eV/nm")
print("table: misfit, h (nm), L, finite-difference slope")
for f, hf, Lf, sf in table:
    print(f"  {f:.4f}  {hf:.3f}  {Lf:.4f}  {sf:.4f}")
print(f"fold misfit A/b = {fold_misfit:.4f}")
print(f"lower root = {h_low:.4f} nm, its slope = {low_slope:.4f}")
print(f"curvature of log-log curve = {curvature:.4f}")
print(f"thickness ratio on halving f, solved = {half_ratio:.4f}")
print(f"  same from local power law = {power_ratio:.4f}")
print(f"  same with curvature = {curved_ratio:.4f}")
print(f"slope -1.1 reached at h = {h_slow / 1000:.2f} um")
print(f"  misfit there = {f_slow:.2e}")
print("core constant, h (nm), slope; last row includes surface step")
for core, hc, sc in core_rows:
    print(f"  {core:.3f}  {hc:.3f}  {sc:.4f}")
print("surface energy used for step = 1.0 J/m^2 (rough)")
print(f"cubic constants C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"cubic estimate: h = {h_cubic:.3f} nm, slope = {s_cubic:.4f}")
print(f"friction strain = {friction:.3f}, stress = {friction_stress:.3f} GPa")
print(f"  with friction: h = {h_friction(misfit):.3f} nm")
print(f"  with friction: slope = {s_friction:.4f}")
print(f"Ge to Si: misfit {full_misfit:.2f}, Poisson change {nu_change:.2f}")
print(f"slope with drift of b only = {s_b:.4f}")
print(f"slope with drift of b and Poisson ratio = {s_drift:.4f}")
print(f"expansion gap = {expansion_gap:.1e} 1/K; heating = {heating:.0f} K")
print(f"hot misfit = {f_hot:.5f}; hot h = {h_hot:.3f} nm")
print("finished without a failed check")
```

Running it gives:

```
Burgers length b = 0.40 nm; Poisson ratio = 0.27
shear modulus = 56 GPa; misfit f = 0.010
cos(alpha) = 0.500; cos(lambda) = 0.500
length A = 0.02337 nm; p = A/f = 2.3372 nm
critical thickness h = 9.817 nm = 98.17 angstrom
h/b = 24.543; L = ln(h/b) = 3.2004
slope from formula = -1.31246
slope from finite difference = -1.31246
line-energy prefactor K = 5.685 eV/nm
K from stress-field integral = 5.685 eV/nm
line energy at h = 23.88 eV/nm
table: misfit, h (nm), L, finite-difference slope
  0.0025  55.456  4.9319  -1.2028
  0.0050  23.767  4.0846  -1.2448
  0.0100  9.817  3.2004  -1.3125
  0.0200  3.799  2.2511  -1.4442
  0.0400  1.250  1.1395  -1.8775
fold misfit A/b = 0.0584
lower root = 0.1574 nm, its slope = 0.0722
curvature of log-log curve = -0.1281
thickness ratio on halving f, solved = 2.4210
  same from local power law = 2.4836
  same with curvature = 2.4084
slope -1.1 reached at h = 8.81 um
  misfit there = 2.92e-05
core constant, h (nm), slope; last row includes surface step
  0.000  6.525  -1.5580
  2.000  12.769  -1.2240
  1.311  10.757  -1.2776
surface energy used for step = 1.0 J/m^2 (rough)
cubic constants C11, C12, C44 = 129, 48, 67 GPa
cubic estimate: h = 13.667 nm, slope = -1.2832
friction strain = 0.002, stress = 0.390 GPa
  with friction: h = 13.118 nm
  with friction: slope = -1.6081
Ge to Si: misfit 0.04, Poisson change 0.01
slope with drift of b only = -1.3226
slope with drift of b and Poisson ratio = -1.3264
expansion gap = 3.3e-06 1/K; heating = 500 K
hot misfit = 0.01041; hot h = 9.309 nm
finished without a failed check
```
